**Island-density plateau set by strong traps**

The program tests formulas for the two temperatures between which the island density stays near the trap density n_t. At the lower edge terrace islands equal trap islands in number; at the upper edge half of the traps carry islands. The inputs are the flux F, coverage θ, hop barrier E_d, trap binding E_t, pair binding E_b and capture number σ. It asserts that time-dependent rate equations reproduce both edges within 2% for two fluxes and two trap densities, and the two outer branches within 8 to 15%. A lattice Monte Carlo simulation with individual atoms must agree with both edges within stated tolerances, and must lose the plateau when the traps do not hold atoms. For rough Pd/MgO(100) values the edges lie at 203 K and 715 K. The residence-time estimate gives 626 K, where practically all traps still carry islands. The output also lists the shifts caused by larger island capture, desorption and mobile pairs.

## Verification by program

```python
# RESULT UNDER TEST: strong traps (fraction n_t of sites) pin the island density
# near n_t between two temperatures.
#   lower edge (terrace islands = trap islands):
#       k T_low = E_d / ln[7 nu sigma n_t^3 / (12 F theta)]
#   upper edge (half of the traps carry islands):
#       theta = (k1+k2) n_t^2 G2/F + k1 k2 n_t^3 G3/F^2
# F flux per site, theta coverage, nu attempt rate, sigma capture number,
# E_d hop barrier, E_t extra binding in a trap, E_b binding of a pair,
# K = sigma (nu/4) exp(-E_d/kT), k1 = K exp(-E_t/kT), k2 = K exp(-E_b/kT),
# G2 = ln2 - 5/8, G3 = ln2 - 2/3.  Densities are per lattice site.
import random
import numpy as np
from math import exp, log, pi, sqrt
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import odeint
from scipy.optimize import brentq

KB = k_joule / charge                      # eV/K
G2, G3 = log(2) - 5 / 8, log(2) - 2 / 3

# ---- example: Pd on MgO(100), rough typical values ----
spacing_nm = 0.421 / sqrt(2)               # distance between oxygen sites
site_density = 1e14 / spacing_nm**2        # cm^-2
trap_cm2, flux_cm2 = 3e12, 1e13
N_T, FLUX, THETA = trap_cm2 / site_density, flux_cm2 / site_density, 0.1
NU, SIGMA = 1e13, 4.0
E_D, E_T, E_B = 0.35, 1.2, 1.2
E_DESORB, E_PAIRHOP = 1.2, 0.45            # used only to size neglected effects


def capture_rate(T, sigma=SIGMA):
    return sigma * NU / 4 * exp(-E_D / (KB * T))


def lower_edge(n_t=N_T, flux=FLUX, sigma=SIGMA):
    return E_D / (KB * log(7 * NU * sigma * n_t**3 / (12 * flux * THETA)))


def upper_edge(n_t=N_T, flux=FLUX, sigma=SIGMA, e_t=E_T, e_b=E_B):
    def excess(T):
        K = capture_rate(T, sigma)
        k1, k2 = K * exp(-e_t / (KB * T)), K * exp(-e_b / (KB * T))
        return log(((k1 + k2) * n_t**2 * G2 / flux
                    + k1 * k2 * n_t**3 * G3 / flux**2) / THETA)
    return brentq(excess, 250, 2500)


# ---- full time-dependent rate equations (no quasi-steady assumption) ----
def islands(T, n_t=N_T, flux=FLUX, e_b=E_B, desorb=False, mobile=False, reach=1.0):
    """Densities of clusters (two atoms or more) on traps and on terraces."""
    K = capture_rate(T)
    k1, k2 = K * exp(-E_T / (KB * T)), K * exp(-e_b / (KB * T))
    loss = NU * exp(-E_DESORB / (KB * T)) if desorb else 0.0
    K2 = SIGMA * NU / 4 * exp(-E_PAIRHOP / (KB * T)) if mobile else 0.0

    def rates(y, t):
        a, p1, p2, p3, q2, q3 = y          # adatoms; trapped 1,2,3+; terrace 2,3+
        empty = n_t - p1 - p2 - p3
        w, v = K * a, K2 * q2
        return [flux - 2 * w * a - w * (empty + p1 + p2 + q2 + reach * (p3 + q3))
                + k1 * p1 + k2 * p2 + 2 * k2 * q2 - loss * a,
                w * empty - k1 * p1 - w * p1 + k2 * p2 - v * p1,
                w * p1 - k2 * p2 - w * p2 + v * (empty - p2),
                w * p2 + v * (p1 + p2),
                w * a - k2 * q2 - w * q2 - v * (n_t + q3),
                w * q2]
    end = odeint(rates, [0.0] * 6, [0.0, THETA / flux], rtol=1e-8, atol=1e-20,
                 mxstep=100000)[-1]
    return end[2] + end[3], end[4] + end[5]


def numeric_edge(share, guess, n_t=N_T, **options):
    """Temperature at which the total island density equals share * n_t."""
    return brentq(lambda T: sum(islands(T, n_t=n_t, **options)) / n_t - share,
                  0.75 * guess, 1.25 * guess, xtol=0.05)


# ---- lattice Monte Carlo with individual atoms, unit flux per site ----
def lattice_growth(side, trap_count, coverage, hop, leave_trap, leave_pair, seed):
    """Point islands; returns the number of islands on traps and on terraces."""
    rng = random.Random(seed)
    draw, sites = rng.random, side * side
    near = [((s // side) * side + (s + 1) % side, (s // side) * side + (s - 1) % side,
             (s + side) % sites, (s - side) % sites) for s in range(sites)]
    trap, size = [False] * sites, [0] * sites
    for s in rng.sample(range(sites), trap_count):
        trap[s] = True
    free, held, pairs = [], [], []

    def arrive(s):
        size[s] += 1
        home = held if trap[s] else free
        if size[s] == 1:
            home.append(s)
        elif size[s] == 2:
            home.remove(s)
            pairs.append(s)
        elif size[s] == 3:
            pairs.remove(s)

    def depart(s):
        size[s] -= 1
        home = held if trap[s] else free
        if size[s] == 0:
            home.remove(s)
        else:
            pairs.remove(s)
            home.append(s)
        arrive(near[s][rng.randrange(4)])

    landed, wanted = 0, round(coverage * sites)
    while landed < wanted:
        walk, out = hop * len(free), leave_trap * len(held)
        split = leave_pair * len(pairs)
        total = walk + out + split + sites
        r = draw() * total
        while r < walk:
            q = r / hop
            i = int(q)
            old = free[i]
            new = near[old][int(4 * (q - i))]
            size[old] = 0
            if size[new] or trap[new]:
                free.pop(i)
                arrive(new)
                break
            size[new] = 1
            free[i] = new
            r = draw() * total
        else:
            r -= walk
            if r < out:
                depart(held[int(r / leave_trap)])
            elif r < out + split:
                depart(pairs[int((r - out) / leave_pair)])
            else:
                arrive(rng.randrange(sites))
                landed += 1
    on = sum(1 for s in range(sites) if size[s] > 1 and trap[s])
    off = sum(1 for s in range(sites) if size[s] > 1 and not trap[s])
    return on, off


def walk_factor(density):
    """4/sigma for point targets at random sites, self-consistent screening."""
    g = 2.0
    for _ in range(50):
        g = log(8 * g / density) / pi
    return g


side, traps, cover = 100, 100, 0.2
n_mc = traps / side**2
# lower edge: the closed formula says total = 2 * traps
K_low = 3 * cover / (7 * n_mc**3)
g_low = walk_factor(1.5 * n_mc)
mc_low = np.mean([sum(lattice_growth(side, traps, cover, K_low * g_low, 0, 0, s))
                  for s in (1, 2)]) / traps
assert abs(mc_low - 2) < 0.35
# inside the plateau, and a control in which the traps do not hold atoms
hop_mid = 300 * K_low * g_low
mid_on, mid_off = lattice_growth(side, traps, cover, hop_mid, 0, 0, 3)
control = sum(lattice_growth(side, traps, cover, hop_mid, hop_mid, 0, 4))
assert mid_on >= 95 and mid_off <= 5 and control < 0.5 * traps
# upper edge: the formula says half of the traps carry islands
g_high, fast = walk_factor(0.5 * n_mc), 1e10
k_lasting = cover / (n_mc**2 * G2)
mc_lasting = sum(lattice_growth(side, traps, cover, fast, k_lasting * g_high, 0, 5)) / traps
b, c = 2 * n_mc**2 * G2, n_mc**3 * G3
k_both = (-b + sqrt(b * b + 4 * c * cover)) / (2 * c)
mc_both = np.mean([sum(lattice_growth(side, traps, cover, fast, k_both * g_high,
                                      k_both * g_high, s)) for s in (6, 7)]) / traps
# tolerance: 100 traps give counting noise, the formula approximates the rate
# equations, and both ignore the uneven adatom density between random islands
assert abs(mc_lasting - 0.5) < 0.13 and abs(mc_both - 0.5) < 0.13

# ---- rate equations against the closed formulas ----
T_low, T_high = lower_edge(), upper_edge()
num_low, num_high = numeric_edge(2, T_low), numeric_edge(0.5, T_high)
assert abs(num_low / T_low - 1) < 0.015 and abs(num_high / T_high - 1) < 0.015
for n_t, flux in ((N_T / 4, FLUX), (N_T, 10 * FLUX)):
    lo, hi = lower_edge(n_t, flux), upper_edge(n_t, flux)
    assert abs(numeric_edge(2, lo, n_t=n_t, flux=flux) / lo - 1) < 0.02
    assert abs(numeric_edge(0.5, hi, n_t=n_t, flux=flux) / hi - 1) < 0.02
T_lasting = (E_D + E_T) / (KB * log(G2 * NU * SIGMA * N_T**2 / (4 * FLUX * THETA)))
T_broken = (2 * E_D + E_T + E_B) / (KB * log(
    G3 * (NU * SIGMA / 4)**2 * N_T**3 / (FLUX**2 * THETA)))
num_lasting = numeric_edge(0.5, T_lasting, e_b=3.0)
assert abs(num_lasting / T_lasting - 1) < 0.015
for T in (300, 400, 500):
    assert abs(sum(islands(T)) / N_T - 1) < 0.03

# outer branches
T_cold, T_hot = T_low - 10, T_high + 150
cold_formula = (N_T**3 + 3 * FLUX * THETA / capture_rate(T_cold))**(1 / 3)
cold_numeric = sum(islands(T_cold))
assert abs(cold_numeric / cold_formula - 1) < 0.15   # formula omits atoms used in pairs
K_hot = capture_rate(T_hot)
hot_formula = (4 * N_T * FLUX**2 * THETA
               / (K_hot**2 * exp(-(E_T + E_B) / (KB * T_hot))))**0.25
hot_on, hot_off = islands(T_hot)
assert abs((hot_on + hot_off) / hot_formula - 1) < 0.08
assert abs(hot_on / hot_off / (N_T * exp(E_T / (KB * T_hot))) - 1) < 0.15

# residence-time criterion: one escape per arrival, k1 = F/n_t
T_res = (E_D + E_T) / (KB * log(NU * SIGMA * N_T / (4 * FLUX)))
filled_res = islands(T_res)[0] / N_T
assert filled_res > 0.95 and T_res < T_high - 30

# ---- capture numbers from lattice walks on a torus, one target per 361 sites ----
def walk_capture_number(radius2, side=19):
    N, mid = side * side, side // 2
    body = {(x, y) for x in range(side) for y in range(side)
            if (x - mid)**2 + (y - mid)**2 <= radius2}
    steps = ((1, 0), (-1, 0), (0, 1), (0, -1))
    target = body | {(x + i, y + j) for x, y in body for i, j in steps}
    outside = [(x, y) for x in range(side) for y in range(side) if (x, y) not in target]
    index = {s: i for i, s in enumerate(outside)}
    A = np.eye(len(outside))
    for (x, y), row in index.items():
        for i, j in steps:
            s = ((x + i) % side, (y + j) % side)
            if s in index:
                A[row, index[s]] -= 0.25
    return 4 * N / np.linalg.solve(A, np.ones(len(outside))).mean(), len(body)


sigma_atom, _ = walk_capture_number(0)
sigma_island, footprint = walk_capture_number(4)
assert sigma_atom < SIGMA < sigma_island

# ---- neglected effects, as shifts of the edges ----
ratio = sigma_island / SIGMA
low_reach = numeric_edge(2, T_low, reach=ratio) - num_low
high_reach = numeric_edge(0.5, T_high, reach=ratio) - num_high
high_desorb = numeric_edge(0.5, T_high, desorb=True) - num_high
low_mobile = numeric_edge(2, T_low, mobile=True) - num_low
w_high = 2 * FLUX / N_T
k1_high = capture_rate(T_high) * exp(-E_T / (KB * T_high))
third_needed = KB * T_high * log(capture_rate(T_high) / w_high)
assert third_needed < 2 * E_B              # with two pair bonds escape is slower than arrival

print(f"site density {site_density:.3e} cm^-2")
print(f"trap density {trap_cm2:.1e} cm^-2 = {N_T:.3e} per site")
print(f"flux {flux_cm2:.1e} cm^-2 s^-1 = {FLUX:.3e} per site per s")
print(f"coverage {THETA} ML, time {THETA/FLUX:.2f} s, atoms per trap {THETA/N_T:.1f}")
print(f"E_d {E_D} eV, E_t {E_T} eV, E_b {E_B} eV")
print(f"attempt rate {NU:.0e} s^-1, capture number {SIGMA}")
print(f"G2 {G2:.5f}, G3 {G3:.5f}")
print(f"lower edge: formula {T_low:.1f} K, rate equations {num_low:.1f} K")
print(f"upper edge: formula {T_high:.1f} K, rate equations {num_high:.1f} K")
print(f"upper edge, easily broken pairs, closed form {T_broken:.1f} K")
print(f"upper edge, lasting pairs: closed form {T_lasting:.1f} K")
print(f"  same from rate equations {num_lasting:.1f} K")
print(f"residence-time estimate {T_res:.1f} K; traps filled there {filled_res:.4f}")
print(f"at upper edge: arrivals per trap {w_high:.2f} s^-1")
print(f"at upper edge: escape rate k1 {k1_high:.1f} s^-1")
print(f"chance that a trapped atom is joined first {w_high/(w_high+k1_high):.4f}")
print(f"n_t exp(E_t/kT) at upper edge {N_T*exp(E_T/(KB*T_high)):.2e}")
print("island density from rate equations:")
for T in (180, 200, 220, 250, 300, 500, 600, 650, 700, 750, 800):
    n = sum(islands(T))
    print(f"  {T} K: {n*site_density:.3e} cm^-2, over trap density {n/N_T:.3f}")
print(f"cold branch at {T_cold:.1f} K, n/n_t: formula {cold_formula/N_T:.3f},"
      f" numeric {cold_numeric/N_T:.3f}")
print(f"hot branch at {T_hot:.1f} K, n/n_t: formula {hot_formula/N_T:.4f},"
      f" numeric {(hot_on+hot_off)/N_T:.4f}")
print(f"Monte Carlo: {side}x{side} sites, {traps} traps, coverage {cover} ML")
print(f"  lower edge, islands per trap {mc_low:.3f} (formula 2)")
print(f"  plateau: {mid_on} islands on traps, {mid_off} on terraces")
print(f"  same hop rate, traps that do not hold: {control} islands")
print(f"  upper edge, lasting pairs: {mc_lasting:.3f} of traps (formula 0.5)")
print(f"  upper edge, breakable pairs: {mc_both:.3f} of traps (formula 0.5)")
print(f"capture number of one atom {sigma_atom:.2f}")
print(f"capture number of a {footprint}-site island {sigma_island:.2f}")
print(f"shift with that island capture number: lower {low_reach:+.1f} K, upper {high_reach:+.1f} K")
print(f"shift of upper edge by desorption ({E_DESORB} eV) {high_desorb:+.2f} K")
print(f"shift of lower edge by mobile pairs ({E_PAIRHOP} eV) {low_mobile:+.2f} K")
for s in (2.0, 8.0):
    print(f"edges for capture number {s}: {lower_edge(sigma=s):.1f} K,"
          f" {upper_edge(sigma=s):.1f} K")
print(f"upper edge if E_t is 0.1 eV larger {upper_edge(e_t=E_T+0.1):.1f} K")
print(f"third-atom binding at which escape rate equals arrival rate {third_needed:.2f} eV; two pair bonds {2*E_B:.2f} eV")
print("all good")
```

Printed output:

```
site density 1.128e+15 cm^-2
trap density 3.0e+12 cm^-2 = 2.659e-03 per site
flux 1.0e+13 cm^-2 s^-1 = 8.862e-03 per site per s
coverage 0.1 ML, time 11.28 s, atoms per trap 37.6
E_d 0.35 eV, E_t 1.2 eV, E_b 1.2 eV
attempt rate 1e+13 s^-1, capture number 4.0
G2 0.06815, G3 0.02648
lower edge: formula 202.9 K, rate equations 201.8 K
upper edge: formula 714.7 K, rate equations 713.3 K
upper edge, easily broken pairs, closed form 716.6 K
upper edge, lasting pairs: closed form 802.4 K
  same from rate equations 800.2 K
residence-time estimate 626.1 K; traps filled there 0.9998
at upper edge: arrivals per trap 6.67 s^-1
at upper edge: escape rate k1 117.3 s^-1
chance that a trapped atom is joined first 0.0538
n_t exp(E_t/kT) at upper edge 7.71e+05
island density from rate equations:
  180 K: 1.202e+13 cm^-2, over trap density 4.006
  200 K: 6.303e+12 cm^-2, over trap density 2.101
  220 K: 4.028e+12 cm^-2, over trap density 1.343
  250 K: 3.152e+12 cm^-2, over trap density 1.051
  300 K: 3.011e+12 cm^-2, over trap density 1.004
  500 K: 3.000e+12 cm^-2, over trap density 1.000
  600 K: 3.000e+12 cm^-2, over trap density 1.000
  650 K: 2.918e+12 cm^-2, over trap density 0.973
  700 K: 1.802e+12 cm^-2, over trap density 0.601
  750 K: 8.857e+11 cm^-2, over trap density 0.295
  800 K: 4.416e+11 cm^-2, over trap density 0.147
cold branch at 192.9 K, n/n_t: formula 2.749, numeric 2.599
hot branch at 864.7 K, n/n_t: formula 0.0665, numeric 0.0652
Monte Carlo: 100x100 sites, 100 traps, coverage 0.2 ML
  lower edge, islands per trap 1.830 (formula 2)
  plateau: 100 islands on traps, 1 on terraces
  same hop rate, traps that do not hold: 29 islands
  upper edge, lasting pairs: 0.500 of traps (formula 0.5)
  upper edge, breakable pairs: 0.435 of traps (formula 0.5)
capture number of one atom 3.67
capture number of a 13-site island 7.87
shift with that island capture number: lower -10.8 K, upper -28.2 K
shift of upper edge by desorption (1.2 eV) -0.04 K
shift of lower edge by mobile pairs (0.45 eV) -1.15 K
edges for capture number 2.0: 210.2 K, 734.9 K
edges for capture number 8.0: 196.1 K, 695.5 K
upper edge if E_t is 0.1 eV larger 737.1 K
third-atom binding at which escape rate equals arrival rate 1.38 eV; two pair bonds 2.40 eV
all good
```
